# Short-Range Order and the Structure Factor of Alloy Disorder Scattering

## The physical situation

An electron in the conduction band of InGaAs moves through a crystal whose cation sites are filled by two species. The average crystal is periodic and does not scatter. The departures from the average do. If each site is filled independently, the scattering strength is proportional to $x(1-x)$, the variance of one site's occupation. Real growth need not fill sites independently: atoms may prefer unlike neighbours (ordering) or like ones (clustering). What do such preferences do to the scattering rate, and to which part of it?

## The alloy and its correlations

Let species A and B occupy the $N$ sites $\mathbf R_i$ of one Bravais lattice with periodic boundaries, volume $\Omega_0$ per site and total volume $V=N\Omega_0$. In a ternary III-V compound this is the fcc cation sublattice. Put $c_i=1$ for B and $c_i=0$ for A, with mean $x$, and $\delta c_i=c_i-x$. Since $c_i^2=c_i$,
$$\langle\delta c_i^2\rangle=x-x^2=x(1-x).$$
For a statistically homogeneous alloy the pair average depends only on the separation:
$$\langle\delta c_i\,\delta c_j\rangle=x(1-x)\,\alpha(\mathbf R_i-\mathbf R_j),\qquad \alpha(0)=1.$$
We assume that $\alpha$ decays with distance, so there is no long-range order. Exchanging $i$ and $j$ shows that $\alpha(-\mathbf R)=\alpha(\mathbf R)$.

The sign of $\alpha$ follows from a conditional probability. The chance of finding A at the origin and B at $\mathbf R$ is
$$\langle(1-c_0)c_R\rangle=x-[x^2+x(1-x)\alpha]=x(1-x)(1-\alpha).$$
Division by the probability $1-x$ of A at the origin gives
$$P(\text{B at }\mathbf R\,|\,\text{A at }0)=x[1-\alpha(\mathbf R)].$$
Negative $\alpha$ therefore favours unlike pairs, and positive $\alpha$ like pairs.

## One site, then all sites

Suppose the potential is linear in the occupations. With $\Delta v$ the change caused by replacing A by B, the part left after removing the average crystal is
$$\delta V(\mathbf r)=\sum_i\delta c_i\,\Delta v(\mathbf r-\mathbf R_i).$$
The unperturbed states are Bloch states of the average crystal, with $\psi_{\mathbf k}(\mathbf r+\mathbf R)=e^{i\mathbf k\cdot\mathbf R}\psi_{\mathbf k}(\mathbf r)$. Substituting $\mathbf r=\mathbf s+\mathbf R$,
$$\int\psi^*_{\mathbf k'}(\mathbf r)\Delta v(\mathbf r-\mathbf R)\psi_{\mathbf k}(\mathbf r)\,d^3r
=e^{-i\mathbf q\cdot\mathbf R}\,w,\qquad \mathbf q=\mathbf k'-\mathbf k,$$
where $w=\langle\mathbf k'|\Delta v|\mathbf k\rangle$ is the element for a site at the origin. Moving the scatterer changes a phase and nothing else. The full element is $M=w\sum_i\delta c_i e^{-i\mathbf q\cdot\mathbf R_i}$, and its averaged square is
$$\langle|M|^2\rangle=|w|^2\sum_{ij}\langle\delta c_i\delta c_j\rangle e^{-i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}.$$
For each $j$ the sum over $i$ runs over all separations and gives the same value, so the sum over $j$ yields $N$. Because $\alpha$ is even, the sine parts cancel:
$$\boxed{\langle|M|^2\rangle=N x(1-x)|w|^2\,S(\mathbf q),\qquad S(\mathbf q)=\sum_{\mathbf R}\alpha(\mathbf R)\cos(\mathbf q\cdot\mathbf R).}$$
Independent occupation has $\alpha=0$ except at $\mathbf R=0$, hence $S=1$. Short-range order thus multiplies the random-alloy spectrum by $S(\mathbf q)$, whatever the Bloch states are.

Three properties limit what $S$ can do.

- It cannot be negative, because $S=\langle|\sum_i\delta c_ie^{-i\mathbf q\cdot\mathbf R_i}|^2\rangle/[Nx(1-x)]$.
- Its mean over the Brillouin zone is $\alpha(0)=1$, because $\cos(\mathbf q\cdot\mathbf R)$ averages to zero for $\mathbf R\ne0$. Order lowers $S$ at some $\mathbf q$ only by raising it at others.
- As $q\to0$, $S\to\sum_{\mathbf R}\alpha(\mathbf R)$. This is the variance of the number of B atoms in a large region, divided by its random value $Nx(1-x)$. A long wave responds to composition fluctuations on its own scale. Ordering makes these smaller when the negative $\alpha$ of unlike neighbours outweigh the positive terms from other shells.

## From matrix elements to a rate

Start in $\mathbf k$ at $t=0$. With $\hbar\omega=E_{\mathbf k'}-E_{\mathbf k}$, first-order perturbation theory gives the amplitude in $\mathbf k'$:
$$a_{\mathbf k'}=-\frac{i}{\hbar}M\int_0^te^{i\omega t'}dt',\qquad
\langle|a_{\mathbf k'}|^2\rangle=\langle|M|^2\rangle\left[\frac{\sin(\omega t/2)}{\hbar\omega/2}\right]^2 .$$
The sum over $\mathbf k'\neq\mathbf k$ is the probability of having left. The term $\mathbf k'=\mathbf k$ only shifts the energy at this order.

Since $\int[\sin(\omega t/2)/(\omega/2)]^2d\omega=2\pi t$, and the peak narrows as $1/t$, the bracket tends to $(2\pi t/\hbar)\,\delta(E_{\mathbf k'}-E_{\mathbf k})$. The transition rate is then $(2\pi/\hbar)\langle|M|^2\rangle\delta(E_{\mathbf k'}-E_{\mathbf k})$. This needs a time long enough for the peak to be narrow compared with the scale on which final states and $S$ vary, yet short enough that little probability has left.

The finite-time formula was tested on waves evolving in sampled fcc alloys of $16^3$ sites at $x=1/2$, with nearest-neighbour hopping $t_h$, site energies $\pm0.15\,t_h$ and time $4\hbar/t_h$. The alloys are those constructed below. Averaged over 150 samples each, the probabilities of leaving were 0.00492 (random), 0.00294 (ordering) and 0.00803 (clustering). The formula gives 0.00507, 0.00302 and 0.00810, so the differences are at most about 3% of the predicted values. The time step of $0.1\,\hbar/t_h$ lowers the evolved values by 1 to 2%, and sampling noise is about 1%, so their last digit is not converged.

## Momentum relaxation in a parabolic band

Take a band minimum at $\Gamma$ with $E=\hbar^2k^2/2m$, plane-wave envelopes and a contact potential $\Delta v=U\Omega_0\delta(\mathbf r)$. Here $U$ is an energy averaged over one site volume. Then $w=U\Omega_0/V$, and
$$N|w|^2=\frac{V}{\Omega_0}\,\frac{U^2\Omega_0^2}{V^2}=\frac{U^2\Omega_0}{V}.$$

For elastic scattering that depends only on the angle $\theta$ between $\mathbf k$ and $\mathbf k'$, a distribution change $f_1\propto\cos\vartheta$, with $\vartheta$ measured from the field, keeps its shape: averaging $f_1(\mathbf k')$ around $\mathbf k$ gives $f_1(\mathbf k)\cos\theta$. Scattering out minus scattering in therefore carries the weight $1-\cos\theta$. In a cubic crystal $S$ also depends on the direction of $\mathbf q$; we replace it by its directional average $\bar S(q)$. The first anisotropic terms of $S$ are of order $q^4$, so this is a good step for slow electrons.

Let $g(E)$ be the density of states per spin and volume, since the potential conserves spin. From $g\,dE=4\pi k^2dk/(2\pi)^3$,
$$g(E)=\frac{\sqrt E}{4\pi^2(\hbar^2/2m)^{3/2}},$$
and the rate is
$$\frac1\tau=\frac{2\pi}{\hbar}x(1-x)U^2\Omega_0\,g(E)\,F(k),\qquad
F=\frac12\int_{-1}^{1}\bar S(q)(1-\cos\theta)\,d\cos\theta .$$
On the energy shell $q^2=2k^2(1-\cos\theta)$, so $1-\cos\theta=q^2/2k^2$ and $|d\cos\theta|=q\,dq/k^2$. Hence
$$F(k)=\frac{1}{4k^4}\int_0^{2k}\bar S(q)\,q^3\,dq .$$
The factor $q^3$ gives most weight to backscattering. For $\bar S=1$ the integral is $4k^4$ and $F=1$, as it must be.

The directional average of $\cos(\mathbf q\cdot\mathbf R)$ is $\sin(qR)/(qR)$. Put $u=qR$ and $y=2kR$. Each lattice vector contributes $\alpha(\mathbf R)J(y)$ with
$$J(y)=\frac{4}{y^4}\int_0^yu^2\sin u\,du .$$
Two integrations by parts give the antiderivative $-u^2\cos u+2u\sin u+2\cos u$, so
$$F(k)=\sum_{\mathbf R}\alpha(\mathbf R)J(2kR),\qquad
J(y)=\frac{4[2y\sin y+(2-y^2)\cos y-2]}{y^4}.$$

**Slow electrons.** With $\sin u\simeq u-u^3/6$ the integral is $y^4/4-y^6/36$, and $J\simeq1-y^2/9$. Therefore
$$F(k)\simeq S(0)-\frac{4k^2}{9}\sum_{\mathbf R}\alpha(\mathbf R)R^2 .$$
When $k$ times the correlation range is small, the whole spectrum that the electron samples is multiplied by the single number $S(0)$.

**Short waves.** For $y\gg1$, $J\simeq-4\cos y/y^2\to0$ for every $\mathbf R\neq0$, leaving $F\to1$. The electron then samples many values of $q$, and the correlations average out. This is a limit of the continuum formula; a real band leaves its parabolic region before reaching it.

## Mobility

In a field $\mathcal E$ along $z$, the steady Boltzmann equation for charge $-e$ gives $f_1=e\mathcal E\tau v_z\,\partial f_0/\partial E$. For a nondegenerate gas $-\partial f_0/\partial E=f_0/k_BT$, and the angular average of $v_z^2$ is $2E/3m$. Dividing the current by the density, charge and field,
$$\mu=\frac{2e}{3mk_BT}\,\frac{\int\tau E^{3/2}e^{-E/k_BT}dE}{\int E^{1/2}e^{-E/k_BT}dE}
=\frac em\,\frac{\int\tau E^{3/2}e^{-E/k_BT}dE}{\int E^{3/2}e^{-E/k_BT}dE}.$$
The second form uses $\int E^{3/2}e^{-E/k_BT}dE=\tfrac32k_BT\int E^{1/2}e^{-E/k_BT}dE$.

For slow electrons $\tau=\tau_r(k_BT)\sqrt{k_BT/E}\,/S(0)$, where $\tau_r$ is the random-alloy time. The ratio of integrals is then $\Gamma(2)/\Gamma(5/2)=4/(3\sqrt\pi)$ times the prefactor, so
$$\mu=\frac{4}{3\sqrt\pi}\,\frac{e\,\tau_r(k_BT)}{m\,S(0)} .$$

## An alloy that can exist

An arbitrary list of $\alpha$ values may belong to no alloy at all. We therefore build one at $x=1/2$. Give each fcc site an independent Gaussian number $\eta_i$, form
$$\phi_i=\eta_i+b\sum_{j\,\in\,12\text{ neighbours}}\eta_j,$$
and place B where $\phi_i>0$. Counting the noise terms that two sites share gives the correlation coefficient $\rho$ of $\phi$ for the first four shells:
$$\rho_1=\frac{2b+4b^2}{1+12b^2},\quad \rho_2=\frac{4b^2}{1+12b^2},\quad
\rho_3=\frac{2b^2}{1+12b^2},\quad \rho_4=\frac{b^2}{1+12b^2},$$
and zero beyond.

Two Gaussian variables with correlation $\rho$ are, up to scale, projections of an isotropic random plane vector on two directions at angle $\arccos\rho$. Their signs differ with probability $\arccos\rho/\pi$. The mean product of signs is $1-2\arccos\rho/\pi=(2/\pi)\arcsin\rho$. Since $\delta c$ is half the sign and $x(1-x)=1/4$,
$$\alpha=\frac2\pi\arcsin\rho .$$

For $b=-0.05$, $\rho_1=-0.09/1.03=-0.0874$ and $\alpha_1=-0.0557$. The shells hold 12, 6, 24 and 12 sites, and
$$S(0)=1-0.6684+0.0371+0.0742+0.0185=0.461 .$$
For $b=+0.05$ the first-shell term becomes $+0.8174$, while the others, being even in $b$, stay the same: $S(0)=1.947$.

The ordering alloy has 52.8% unlike nearest neighbours instead of 50%. So small a preference halves the long-wave scattering because twelve neighbours contribute with the same sign.

At the zone boundary the signs differ. At X the cosines of the first shell sum to $-4$, which gives $S(X)=1.25$ for ordering and 0.76 for clustering. At L they sum to zero, so $\alpha_1$ drops out and both alloys have $S(L)=0.98$. In this ordering alloy, scattering within the $\Gamma$ valley is weakened, whereas scattering from $\Gamma$ to a valley at X, where energy permits it, is roughly a quarter stronger than in the random alloy with the same $w$.

## Numbers for a III-V channel material

Take rough values in the regime of In$_{0.5}$Ga$_{0.5}$As: lattice constant 0.587 nm, $m=0.042\,m_0$, $U=0.8$ eV and $T=77$ K. These are held fixed while the correlations change. The strengths $b=\pm0.05$ are chosen, not measured. The ordering commonly seen in epitaxial III-V alloys is of the CuPt type, with its wave vector at L, where this model alloy has $S\approx1$; the model does not represent it.

With $\Omega_0=0.05057$ nm$^3$,
$$x(1-x)U^2\Omega_0=0.25\times0.64\times0.05057=8.09\times10^{-3}\ \text{eV}^2\,\text{nm}^3 .$$
At $E=k_BT=6.64$ meV, $g=0.00239$ eV$^{-1}$nm$^{-3}$. Multiplication by $2\pi/\hbar$ gives a random-alloy rate of $1.84\times10^{11}$ s$^{-1}$, or $\tau_r=5.42$ ps. The mobility is
$$\mu_r=0.752\,\frac{e\tau_r}{m}=1.71\times10^5\ \text{cm}^2/\text{Vs}\quad(17.1\ \text{m}^2/\text{Vs}).$$

At this energy $2kR_1=0.071$, with $R_1$ the nearest-neighbour distance, so the slow-electron limit applies: $F=0.4616$ against $S(0)=0.4614$ for ordering. The alloy-limited mobility becomes $3.70\times10^5$ cm$^2$/Vs with ordering and $0.88\times10^5$ cm$^2$/Vs with clustering. At $kR_1=0.7$ the formula gives $F=0.53$ for ordering, somewhat nearer to 1, but this wave number means 2.6 eV in the parabolic band, well above the L valleys and outside the range of the model for this material.

## Beside the real material

Other scattering dilutes the effect. With $10^{15}$ cm$^{-3}$ ionized impurities, a low background, and with acoustic and polar optical phonons, the estimated total mobilities at 77 K are $7.6\times10^4$ (random), $1.10\times10^5$ (ordering) and $5.1\times10^4$ cm$^2$/Vs (clustering). Ordering now gains a factor 1.45 instead of 2.17. At 300 K polar optical phonons dominate: the random value is estimated at $8.2\times10^3$ cm$^2$/Vs, and ordering adds about 6%. The mobility known for this material at room temperature is roughly $10^4$ cm$^2$/Vs. The totals are estimates, because the polar-phonon scattering-out rate was used as a relaxation rate. Polar scattering favours small angles, which relax little momentum, so this substitution makes the phonons too effective. Solving the Boltzmann equation with polar in-scattering kept, for the same parameters, raises the 77 K totals by only 2 to 3% (gain 1.46). At 300 K it raises the random value to about $1.4\times10^4$ cm$^2$/Vs and the gain from ordering to about 10%. The mobility formula above does not cover a channel in which the electrons are confined or degenerate.

Within the alloy-limited model, a nonparabolicity of 1.2 eV$^{-1}$ lowers the mobility by 7%. Degeneracy is slight, the density being 0.036 of the effective density of states. Higher Born terms are governed by $\gamma=U(1-x)|G|$, with $G$ the local Green function at the band edge. The 1% in the numerical output is this $\gamma$ for a parabolic band extended to about 100 eV, which is too low: real conduction states lie within a few eV of the band edge, giving $\gamma$ of order 0.1 to 0.2. At $x=1/2$ the correction linear in $\gamma$ vanishes, because $\langle\delta c^3\rangle=x(1-x)(1-2x)=0$ and the alloys built above have no odd correlations. In the single-site approximation the rate then falls by about $3\gamma^2$, that is 3% for $\gamma=0.1$ and 11% for $\gamma=0.2$. Away from $x=1/2$ a linear term of relative size $2(1-2x)U|G|$ survives, 16% at $x=0.3$ for $|G|=0.25$ eV$^{-1}$. Repeated scattering at one site can be absorbed in an effective $U$, because any function of a two-valued occupation is linear in it; repeated scattering between sites corrects the single factor $S$. The level width $\hbar/\tau_r=0.12$ meV is far below $k_BT$.

Elastic relaxation is not small. For a long composition wave in an isotropic medium, zero stress along the wave gives a volume strain $\varepsilon(1+\nu)/(1-\nu)$ per unit $\delta c$, with misfit $\varepsilon$ and Poisson ratio $\nu$. For $\varepsilon=0.07$, $\nu=0.33$ and a deformation potential of 7 eV, the band edge moves by 0.97 eV. This $\nu$ belongs to waves along [100]; in the cubic crystal the shift falls to about 0.74 eV along [111] and averages about 0.84 eV over directions, comparable to $U$ itself. So $U$ must be read as an effective parameter that includes relaxation, and the absolute mobility, which varies as $U^{-2}$, is uncertain. The ratio between alloys is safer: to first order in the displacements, which are themselves linear in $\delta c_i$, relaxation changes $\Delta v$ and leaves $S$ untouched.

## Where the single factor fails

If the potential depends on products of occupations, or if scattering is carried beyond the Born order, correlations of three or more sites enter, and $\alpha$ no longer suffices. With long-range order $\alpha$ does not decay; its periodic part belongs in the average crystal, whose bands it changes.

In Si-Ge the alloy occupies two sites per cell, $a=1,2$, with elements $w_a$. The same steps give
$$\langle|M|^2\rangle=x(1-x)N_c\sum_{ab}w_aw_b^*S_{ab}(\mathbf q),$$
where $N_c$ is the number of cells and $S_{ab}$ sums the correlations between sublattices $a$ and $b$. In general no single factor comes out. Within one valley as $q\to0$ it does: inversion about a bond centre exchanges the two sites and sends $\mathbf k$ to $-\mathbf k$, and time reversal brings $\mathbf k$ back, so $w_1=w_2$. The multiplier is then again the sum of $\alpha$ over all sites. Between valleys, the separate $w_a$ and $S_{ab}$ are needed.

The shell-by-shell correlations and the separate mobilities are listed in the numerical output.

## Calculated quantities

```
Composition x = 0.5; lattice constant = 0.587 nm; mass = 0.042 m0
Contact potential U = 0.8 eV; site volume = 0.05057 nm^3
Nearest-neighbour distance = 0.4151 nm
Temperature = 77 K; kT = 6.635 meV
Thermal wave number k(kT) = 0.0855 1/nm; 2kR1 = 0.0710
ordering: noise mixing b = -0.05
  shell 1: z = 12, alpha = -0.05570, z*alpha = -0.6684
  shell 2: z = 6, alpha = +0.00618, z*alpha = +0.0371
  shell 3: z = 24, alpha = +0.00309, z*alpha = +0.0742
  shell 4: z = 12, alpha = +0.00155, z*alpha = +0.0185
  unlike nearest neighbours = 0.5278
  S(Gamma) = 0.4614, S(X) = 1.2537, S(L) = 0.9815
  F at E = kT: 0.4616; F at kR1 = 0.7: 0.5318
clustering: noise mixing b = 0.05
  shell 1: z = 12, alpha = +0.06812, z*alpha = +0.8174
  shell 2: z = 6, alpha = +0.00618, z*alpha = +0.0371
  shell 3: z = 24, alpha = +0.00309, z*alpha = +0.0742
  shell 4: z = 12, alpha = +0.00155, z*alpha = +0.0185
  unlike nearest neighbours = 0.4659
  S(Gamma) = 1.9472, S(X) = 0.7584, S(L) = 0.9815
  F at E = kT: 1.9466; F at kR1 = 0.7: 1.7169
Wave-evolution test, probability of leaving the initial state:
  random: evolved 0.00492, formula 0.00507
  ordering: evolved 0.00294, formula 0.00302
  clustering: evolved 0.00803, formula 0.00810
Density of states at kT = 0.00239 1/(eV nm^3) per spin
Random-alloy relaxation time at kT = 5.422 ps
random: rate at kT = 1.844e+11 1/s; alloy mobility = 1.708e+05 cm2/Vs
  small-k mobility formula = 1.708e+05 cm2/Vs
ordering: rate at kT = 8.513e+10 1/s; alloy mobility = 3.699e+05 cm2/Vs
  small-k mobility formula = 3.702e+05 cm2/Vs
clustering: rate at kT = 3.590e+11 1/s; alloy mobility = 8.777e+04 cm2/Vs
  small-k mobility formula = 8.771e+04 cm2/Vs
Neglected effects: impurities 1e+15 cm^-3, E_LO = 33 meV
  static, high-frequency permittivity = 13.9, 11.6
  deformation potential = 7.0 eV; stiffness = 120.0 GPa
  77 K, ionized impurities alone: 4.02e+05 cm2/Vs
  77 K, acoustic phonons alone: 3.18e+06 cm2/Vs
  77 K, polar optical phonons alone: 9.94e+05 cm2/Vs
  77 K total, random/ordering/clustering: 7.60e+04 / 1.10e+05 / 5.06e+04 cm2/Vs
  300 K, ionized impurities alone: 2.03e+06 cm2/Vs
  300 K, acoustic phonons alone: 4.14e+05 cm2/Vs
  300 K, polar optical phonons alone: 9.65e+03 cm2/Vs
  300 K total, random/ordering/clustering: 8.18e+03 / 8.65e+03 / 7.46e+03 cm2/Vs
Nonparabolicity 1.2 1/eV: mobility factor 0.9272
Degeneracy n/Nc = 0.0356 (n = impurity density)
Next Born term relative to first = 0.0119
hbar/tau = 0.1214 meV; k*mean free path = 109.3
Misfit 0.07, Poisson ratio 0.33: relaxation shift = 0.97 eV
```
